# Uniaxial Ehrenfest relations and the jumps of the elastic constants

## Conventions and the statements to be derived

I consider a homogeneous crystal in zero magnetic field with a continuous superconducting transition. The reference state is the unstressed crystal at its transition temperature $T_0$. Strains are measured from this state, and free energies, entropies and heat capacities are taken per unit reference volume.

I use Voigt indices $i,j=1,\dots,6$, summed when repeated. The strains $e_1,e_2,e_3$ are the diagonal components of the strain tensor $\varepsilon$, and $e_4=2\varepsilon_{yz}$, $e_5=2\varepsilon_{zx}$, $e_6=2\varepsilon_{xy}$. The conjugate stresses $\sigma_i$ are positive in tension. I put $p_i=-\sigma_i$, so that $p_1,p_2,p_3$ are uniaxial pressures, positive in compression. With $s$ the entropy density, the Helmholtz density $f(T,e)$ and the Gibbs density $g(T,p)=f+p_ie_i$ obey

$$df=-s\,dT+\sigma_i\,de_i,\qquad dg=-s\,dT+e_i\,dp_i. \tag{1}$$

The second derivatives of $f$ define the heat capacity at fixed strain $c_e$, the thermal stress coefficients $\beta_i$ and the isothermal stiffnesses $C_{ij}$:

$$ds=\frac{c_e}{T}\,dT+\beta_i\,de_i,\qquad d\sigma_i=-\beta_i\,dT+C_{ij}\,de_j. \tag{2}$$

Those of $g$ define the heat capacity at fixed pressure $c_p$, the expansion coefficients $\alpha_i$ and the isothermal compliances $S_{ij}$:

$$ds=\frac{c_p}{T}\,dT-\alpha_i\,dp_i,\qquad de_i=\alpha_i\,dT-S_{ij}\,dp_j. \tag{3}$$

The double appearance of $\beta_i$ in (2) and of $\alpha_i$ in (3) expresses the Maxwell relations. Setting $dT=0$ shows that $S=C^{-1}$. Heating at fixed stress gives $\beta_i=C_{ij}\alpha_j$ and $c_p=c_e+T\beta_i\alpha_i$.

A jump is $\Delta X=X^{s}-X^{n}$, the limit from the superconducting side below $T_c$ minus the limit from the normal side above it. I abbreviate

$$\theta_i=\frac{\partial T_c}{\partial e_i},\qquad t_i=\frac{\partial T_c}{\partial p_i},\qquad K_e=\frac{\Delta c_e}{T_c},\qquad K_p=\frac{\Delta c_p}{T_c}.$$

The other five strains are held fixed in $\theta_i$, and the other five pressures in $t_i$. The first statement to be derived is

$$\Delta\alpha_i=\frac{\Delta c_p}{T_c}\frac{\partial T_c}{\partial p_i},\qquad \Delta C_{ij}=-\frac{\Delta c_e}{T_c}\frac{\partial T_c}{\partial e_i}\frac{\partial T_c}{\partial e_j}. \tag{4}$$

The second concerns a strain $e_i=\eta v_i$ of fixed pattern $v$ and amplitude $\eta$, whose modulus is $C_v=v_iC_{ij}v_j$. Let $\bar v$ be the average of $v$ over the point group of the normal state. I call the pattern symmetry-preserving if $\bar v=v$ and symmetry-breaking if $\bar v=0$. Any pattern splits into one of each kind, $v=\bar v+(v-\bar v)$. For a symmetry-breaking pattern I shall show that, at the reference state,

$$\Delta C_v=0,\qquad \Delta\left(\frac{\partial C_v}{\partial T}\right)_{e}=\frac{\Delta c_e}{T_c}\frac{\partial^2T_c}{\partial\eta^2}. \tag{5}$$

## First route: continuity along the transition surface

### The basic identity

In this route I introduce no order parameter. I take the entropy, the strains and the stresses to be continuous at the transition, and each phase to have a potential that is smooth up to the transition surface $T=T_c(z)$. Here $z$ stands for either the six strains or the six pressures.

If a quantity $X$ is continuous across the surface, then

$$X^{s}\big(T_c(z),z\big)-X^{n}\big(T_c(z),z\big)=0$$

for every $z$. I may therefore differentiate with respect to $z_j$, and the chain rule gives

$$\Delta\left(\frac{\partial X}{\partial T}\right)\frac{\partial T_c}{\partial z_j}+\Delta\left(\frac{\partial X}{\partial z_j}\right)=0. \tag{6}$$

### Pressures as variables

I choose $z=p$ and $X=s$. By (3) the two derivatives are $c_p/T$ and $-\alpha_j$, so (6) reads $K_pt_j-\Delta\alpha_j=0$. Next I choose $X=e_i$, whose derivatives are $\alpha_i$ and $-S_{ij}$, and obtain $\Delta\alpha_i\,t_j-\Delta S_{ij}=0$. Together these are

$$\Delta\alpha_i=K_p\,t_i,\qquad \Delta S_{ij}=K_p\,t_it_j. \tag{7}$$

The first is the uniaxial Ehrenfest relation in (4). Eliminating the slopes leaves $\Delta c_p\,\Delta S_{ij}=T_c\,\Delta\alpha_i\,\Delta\alpha_j$, a relation among the jumps themselves.

### Strains as variables

Now I choose $z=e$. For $X=s$, equations (2) and (6) give $K_e\theta_j+\Delta\beta_j=0$. For $X=\sigma_i$ they give $-\Delta\beta_i\,\theta_j+\Delta C_{ij}=0$. Hence

$$\Delta\beta_i=-K_e\,\theta_i,\qquad \Delta C_{ij}=-K_e\,\theta_i\theta_j, \tag{8}$$

which completes (4). The jump of the stiffness matrix is the outer product of one vector with itself, so its rank is at most one. For any pattern,

$$\Delta C_v=-K_e\,(\theta_iv_i)^2. \tag{9}$$

If the heat capacity jumps upward on cooling, no modulus $C_v$ can jump upward, whatever the signs of the $\theta_i$.

### Connecting the two sets of variables

Equations (7) and (8) contain different slopes and different heat capacities. To connect the slopes I move along the transition surface on its normal side. There $dT=\theta_i\,de_i$, while (3) gives $de_i=\alpha_i^n\,dT-S^n_{ij}\,dp_j$. Eliminating $de_i$ and solving for $dT$ yields

$$t_i=-\frac{S^n_{ij}\theta_j}{r},\qquad r=1-\theta_i\alpha_i^n. \tag{10}$$

I assume $r>0$, so that heating the free normal crystal increases $T-T_c(e)$.

To connect the heat capacities I take the jump of $c_p=c_e+T\beta_i\alpha_i$:

$$K_p=K_e+\beta_i^n\,\Delta\alpha_i+\alpha_i^n\,\Delta\beta_i+\Delta\beta_i\,\Delta\alpha_i.$$

I define $q=\theta_iS^n_{ij}\theta_j$. By (7), (8) and (10), the last three terms are $-K_p(1-r)/r$, $-K_e(1-r)$ and $K_eK_pq/r$. Collecting them gives $K_p/r=K_er+K_eK_pq/r$, or

$$K_p=\frac{r^2K_e}{1-K_eq}. \tag{11}$$

### The selection rule and the kink

Let $R$ be an operation of the point group. A strain $e$ and its image $Re$ produce equivalent states of the crystal, so $T_c(Re)=T_c(e)$. If $T_c$ is differentiable at $e=0$, the linear terms of the two sides agree, and $\theta_i(Rv)_i=\theta_iv_i$. Averaging over the group gives

$$\theta_iv_i=\theta_i\bar v_i.$$

Thus only the symmetry-preserving part of a strain shifts $T_c$ linearly. For a symmetry-breaking pattern $\theta_iv_i=0$, and (9) gives $\Delta C_v=0$.

To find the change of slope I differentiate once more. With $\beta_v=v_i\beta_i$, the first relation of (8) holds at each point of the line $e=\eta v$ in the form

$$\Delta\beta_v=-K_e(\eta)\,\frac{\partial T_c}{\partial\eta}.$$

The derivative along the transition surface is $\partial/\partial\eta+(\partial T_c/\partial\eta)\,\partial/\partial T$. At $\eta=0$ the factor $\partial T_c/\partial\eta$ vanishes. This removes the temperature derivative on the left and the term containing $dK_e/d\eta$ on the right, leaving

$$\Delta\left(\frac{\partial\beta_v}{\partial\eta}\right)=-K_e\,\frac{\partial^2T_c}{\partial\eta^2}.$$

Both $\partial\beta_v/\partial\eta$ and $-\partial C_v/\partial T$ equal $-\partial^3f/\partial T\,\partial\eta^2$, so this is the second relation of (5). The modulus is continuous, and it has a kink whenever $K_e$ and the curvature of $T_c$ are both nonzero.

### Straining at fixed entropy

If no heat is exchanged, (2) gives $dT=-T\beta_j\,de_j/c_e$, and the stiffness becomes $C^{\rm ad}_{ij}=C_{ij}+T\beta_i\beta_j/c_e$. With (8) its jump is

$$\Delta C^{\rm ad}_{ij}=-K_e\theta_i\theta_j+\frac{T_c}{c_e^s}(\beta_i^n-K_e\theta_i)(\beta_j^n-K_e\theta_j)-\frac{T_c}{c_e^n}\beta_i^n\beta_j^n.$$

Using $c_e^s=c_e^n+T_cK_e$, I can factor this as

$$\Delta C^{\rm ad}_{ij}=-K_e\,\frac{c_e^n}{c_e^s}\left(\theta_i+\frac{T_c\beta_i^n}{c_e^n}\right)\left(\theta_j+\frac{T_c\beta_j^n}{c_e^n}\right). \tag{12}$$

The normal-state entropy is invariant under the point group, so the averaging argument also gives $\beta_i^nv_i=0$ for a symmetry-breaking pattern. The adiabatic modulus of such a pattern therefore has no jump either.

## Second route: minimising a Ginzburg–Landau free energy

### The model

I start afresh, without (6) or its consequences, and calculate each jump from an explicit free energy. The order parameter is a single complex number $\psi$, uniform in space. Gauge invariance makes the free energy a function of $\rho=|\psi|^2$. With $x=T-T_0$ I take

$$f=f^n+A\rho+\tfrac12b\rho^2,\qquad A=A_0x+\lambda_ie_i+\tfrac12\mu_{ij}e_ie_j, \tag{13}$$

$$f^n=f_0(T)-\beta_i^ne_i\,x+\tfrac12C^n_{ij}e_ie_j.$$

The coefficients are constants, with $A_0>0$, $b>0$, $\mu$ symmetric and $C^n$ positive definite. The function $f_0$ is smooth. The equilibrium state is the minimum over $\rho\ge0$.

### The clamped crystal

At fixed strain, $f$ is a parabola in $\rho$. Its minimum lies at $\rho=0$ for $A>0$ and at $\rho=-A/b$ for $A<0$. The transition is at $A=0$, so that

$$T_c(e)=T_0-\frac{\lambda_ie_i+\tfrac12\mu_{ij}e_ie_j}{A_0},\qquad \theta_i=-\frac{\lambda_i}{A_0}, \tag{14}$$

with the slope taken at $e=0$.

Because $f$ is stationary in $\rho$ in the ordered phase, I can find the entropy and the stress by differentiating (13) at fixed $\rho$:

$$s=s^n-A_0\rho,\qquad \sigma_i=\sigma_i^n+(\lambda_i+\mu_{ij}e_j)\rho.$$

In the second derivatives I must let $\rho$ follow its minimum. At $e=0$ and below $T_0$ I have $\rho=A_0(T_0-T)/b$, with $\partial\rho/\partial T=-A_0/b$ and $\partial\rho/\partial e_j=-\lambda_j/b$. Differentiating the entropy gives

$$K_e=\frac{A_0^2}{b}, \tag{15}$$

and differentiating the stress gives

$$C^s_{ij}-C^n_{ij}=\mu_{ij}\,\rho-\frac{\lambda_i\lambda_j}{b}. \tag{16}$$

The first term is the stiffness added by the condensate at fixed $\rho$, and it vanishes as $T\to T_0$. The second comes from the readjustment of $\rho$ to the strain and stays finite in that limit. Substituting $\lambda_i=-A_0\theta_i$ and using (15), I find

$$\Delta C_{ij}=-\frac{A_0^2}{b}\,\theta_i\theta_j=-\frac{\Delta c_e}{T_c}\,\theta_i\theta_j,$$

the second relation of (4).

### The free crystal

At fixed pressure I minimise $f+p_ie_i$ over both $e$ and $\rho$, following the minimum that passes through the reference state. On it, $e$ and $\rho$ are of first order in $x$ and $p$. The term $\mu_{ij}e_ie_j\rho$ is then of third order and does not affect the second derivatives of $g$ at the reference state, so I omit it in this subsection.

Stationarity in the strain gives $C^n_{ij}e_j=\beta_i^nx-p_i-\lambda_i\rho$. With $\alpha_i^n=S^n_{ij}\beta_j^n$ and the abbreviation $w_i=S^n_{ij}\lambda_j$, the solution is

$$e_i=\alpha_i^n\,x-S^n_{ij}p_j-w_i\,\rho. \tag{17}$$

The last term is the strain that the condensate imposes on the free crystal. At this solution the strain-dependent terms of $f+p_ie_i$ add up to

$$-\tfrac12(\beta_i^nx-p_i-\lambda_i\rho)\,S^n_{ij}\,(\beta_j^nx-p_j-\lambda_j\rho).$$

Sorting by powers of $\rho$, and calling the part without $\rho$ the normal potential $g^n$, I obtain

$$g=g^n+(A_px-w_ip_i)\,\rho+\tfrac12b_p\rho^2, \tag{18}$$

$$A_p=A_0+\lambda_i\alpha_i^n,\qquad b_p=b-\lambda_iS^n_{ij}\lambda_j.$$

I assume $A_p>0$ and $b_p>0$. The coefficient of $\rho$ then changes sign at $T_c(p)=T_0+w_ip_i/A_p$, which identifies $t_i=w_i/A_p$. Below this temperature,

$$\rho=\frac{w_ip_i-A_px}{b_p},\qquad g-g^n=-\frac{(w_ip_i-A_px)^2}{2b_p}.$$

Two temperature derivatives of $g$ give $K_p=A_p^2/b_p$. Inserting $\rho$ into (17) and differentiating with respect to $T$ and to $p_j$ gives

$$\Delta\alpha_i=\frac{A_pw_i}{b_p}=K_p\,t_i,\qquad \Delta S_{ij}=\frac{w_iw_j}{b_p}=K_p\,t_it_j. \tag{19}$$

This contains the first relation of (4). The model coefficients have again dropped out in favour of a heat-capacity jump and the slopes of $T_c$.

With $r$ and $q$ defined as before, (14) and (15) turn the coefficients of (18) into $A_p=A_0r$ and $b_p=b(1-K_eq)$. Then $t_i=w_i/A_p$ reproduces (10), and $K_p=A_p^2/b_p$ reproduces (11).

### The selection rule and the kink

A one-component order parameter is multiplied by a phase factor under each point-group operation, so $\rho$ is invariant. The free energy is invariant too, which requires the coupling $\lambda_ie_i$ to be invariant on its own. Averaging over the group gives $\lambda_iv_i=\lambda_i\bar v_i$, and this is zero for a symmetry-breaking pattern.

Such a strain does not change $\rho$ to first order, and the second term of (16) drops out of $C_v$. By (14), $v_i\mu_{ij}v_j=-A_0\,\partial^2T_c/\partial\eta^2$. The first term of (16) then gives, at $e=0$ and $T<T_0$,

$$C_v^s-C_v^n=-K_e\,\frac{\partial^2T_c}{\partial\eta^2}\,(T_0-T). \tag{20}$$

The difference vanishes at $T_0$, and its temperature derivative is $K_e\,\partial^2T_c/\partial\eta^2$. These are the two statements of (5). A shear that lowers $T_c$ quadratically is thus stiffer in the superconducting state than in the normal state continued to the same temperature.

## Longitudinal moduli of cubic crystals: models of V₃Si and Nb₃Sn

In a cubic crystal the twofold rotations about the cube axes reverse $e_4,e_5,e_6$ in pairs, and the threefold rotations permute $e_1,e_2,e_3$. The group average of any strain is therefore a pure dilation. It follows that $\theta_1=\theta_2=\theta_3\equiv\theta_0$ and $\theta_4=\theta_5=\theta_6=0$, and (4) gives

$$\Delta C_{11}=\Delta C_{12}=-K_e\theta_0^2,\qquad \Delta C_{44}=0,\qquad \Delta(C_{11}-C_{12})=0.$$

I define the longitudinal modulus $C_L$ along a unit vector $\mathbf m$ by the strain $\varepsilon=\eta\,\mathbf m\mathbf m^{\mathsf T}$. Its pattern is

$$v=(m_x^2,\ m_y^2,\ m_z^2,\ 2m_ym_z,\ 2m_zm_x,\ 2m_xm_y).$$

The first three entries sum to one, so $\theta_iv_i=\theta_0$. By (9), the longitudinal modulus has the same jump $-K_e\theta_0^2$ in every direction. With $B=(C^n_{11}+2C^n_{12})/3$ the normal-state bulk modulus, the normal-state value along $[111]$ is $C_L^{[111]}=B+\tfrac43C_{44}$.

A hydrostatic pressure $P$ means $p_1=p_2=p_3=P$, so $dT_c/dP=3t_1$. The compliance matrix multiplies a pure dilation pattern by $1/(3B)$. Equation (10) then gives $\theta_0=-rB\,dT_c/dP$, and $q=\theta_0^2/B$. I introduce the pure number $y=K_pB\,(dT_c/dP)^2$, in terms of which (11) becomes $K_e=K_p/[r^2(1+y)]$. The results are

$$\Delta\alpha_1=\frac{K_p}{3}\frac{dT_c}{dP},\qquad \Delta C_L=-B\,\frac{y}{1+y}. \tag{21}$$

For numbers I set up two model crystals from compiled values. The lattice constants $a$ are those listed by Zeng (2023) for V₃Si and by Priinits (2024) for Nb₃Sn. Both values of $C_{44}$ and the bulk modulus of V₃Si are listed by Lu (1997), and the bulk modulus of Nb₃Sn by Svitlyk (2021). These moduli are room-temperature values. I assume that they serve as normal-state moduli at $T_0$, that both models are cubic there, and that $\alpha_i^n=0$, so that $r=1$ and $\beta_i^n=0$.

For both models I further assume a transition temperature of 17 K, a normal-state heat capacity of 0.3 $k_B$ per cubic cell of volume $a^3$, and a jump at fixed pressure of 0.5 $k_B$ per cell. The assumed curvature $\partial^2T_c/\partial e_4^2$ is −1000 K. The assumed pressure slopes, given in the table, have opposite signs. The results belong to these models and are not properties of the two compounds.

| Quantity | V₃Si model | Nb₃Sn model |
|---|---|---|
| $a$ (Å), compiled | 4.7243 | 5.289 |
| $B$ (GPa), compiled | 171 | 148 |
| $C_{44}$ (GPa), compiled | 80.9 | 39.6 |
| $dT_c/dP$ (K/GPa), assumed | 0.4 | −0.2 |
| $\Delta c_p$ (J m⁻³ K⁻¹) | 6.55 × 10⁴ | 4.67 × 10⁴ |
| $\theta_0$ (K) | −68.4 | 29.6 |
| $y$ | 1.05 × 10⁻⁴ | 1.62 × 10⁻⁵ |
| $\Delta\alpha_1$ (K⁻¹) | 5.13 × 10⁻⁷ | −1.83 × 10⁻⁷ |
| $C_L^{[111]}$ (GPa) | 279 | 201 |
| $\Delta C_L$ (MPa) | −18.0 | −2.40 |
| $\Delta C_L/C_L^{[111]}$ | −6.46 × 10⁻⁵ | −1.20 × 10⁻⁵ |
| $\Delta C_L^{\rm ad}$ (MPa) | −6.76 | −0.902 |
| $\Delta(\partial C_{44}/\partial T)_e$ (MPa/K) | −3.85 | −2.74 |

The expansion jump takes the sign of $dT_c/dP$, whereas the longitudinal modulus drops on cooling through the transition in both models. Since $y$ is below one part in a thousand, $\Delta c_e$ and $\Delta c_p$ agree to better than that. The thermal condition has a larger effect: by (12), the adiabatic jump is the fraction $c_e^n/c_e^s$ of the isothermal one, here 0.375.

## What each route assumes

### Premises shared by both

Both routes treat a homogeneous crystal in equilibrium and in zero field. The stiffnesses in (4) and (5) are isothermal, and at fixed entropy (12) takes the place of the second relation of (4). The expansion jump goes with $\Delta c_p$ and the stiffness jump with $\Delta c_e$. The change of slope in (5) is taken at fixed strain.

Both use the point group of the normal state at $T_0$. For example, the pattern $v=(1,1,-2,0,0,0)$ breaks cubic symmetry but preserves tetragonal symmetry about $z$. In a tetragonal crystal $\theta_3$ is independent of $\theta_1=\theta_2$, and (9) gives this pattern the jump $-4K_e(\theta_1-\theta_3)^2$.

### Premises of the first route

1. Entropy, strain and stress are continuous over the whole piece of the transition surface considered. This supplies the zero on the right of (6).
2. The second derivatives of each potential have finite limits on both sides, so that the jumps exist. For the kink, the third derivatives have such limits as well.
3. The transition temperature is differentiable in the strains and pressures, and twice differentiable for the kink. The selection rule rests on this premise together with the invariance of $T_c$.

No form of the free energy enters, so (7) and (8) hold at each point of the surface where these premises hold, including points at finite pressure. The size and the sign of the heat-capacity jump are inputs to this route.

### Premises of the second route

1. The free energy is the polynomial (13), and the state is its minimum with uniform $\psi$. The continuity of $s$ and $e$, the finiteness of the jumps and the sign $K_e>0$ then follow from the model.
2. The order parameter has one component, which makes $\rho$ invariant and gives the smooth function (14).
3. The order parameter reaches its minimum while the strain is applied. If $\rho$ is held fixed instead, the second term of (16) is absent and no stiffness jumps.
4. The coefficients $A_p$ and $b_p$ are positive. The first condition is $r>0$ and the second is $K_eq<1$. Since $\det C^s=(1-K_eq)\det C^n$ at the transition, and a rank-one change can turn at most one eigenvalue negative, the second condition says that the softened crystal is still elastically stable.

### How the premises are related

The one-component premise of the second route supplies the differentiability that the first route takes as given. To see what it excludes, I take a tetragonal crystal with two components $\psi_1,\psi_2$ that transform like $x$ and $y$. Each operation of the point group either keeps $x$ and $y$ or exchanges them, up to signs. In the first case it leaves unchanged both the moduli of the components and the amplitude $\eta$ of the shear $v=(1,-1,0,0,0,0)$. In the second it exchanges the moduli and reverses $\eta$. The quadratic terms

$$A_0x\,\big(|\psi_1|^2+|\psi_2|^2\big)+\lambda\eta\,\big(|\psi_1|^2-|\psi_2|^2\big)$$

are then allowed by symmetry. On cooling, the normal state becomes unstable when the smaller of the two coefficients $A_0x\pm\lambda\eta$ reaches zero, which happens at

$$T_c=T_0+\frac{|\lambda\eta|}{A_0}.$$

This function is even in $\eta$, as symmetry demands, but for $\lambda\ne0$ it has a cusp at $\eta=0$. This symmetry-breaking shear thus shifts $T_c$ in proportion to $|\eta|$. The example violates the third premise of the first route and the second premise of the second, so neither derivation of (5) applies to it.